# Accelerator Coverage with Burial on the Wall of a Shrinking Cylinder

## Definitions and conventions

A via is a narrow cylindrical hole that is to be filled with copper by electroplating. Electrolyte occupies the hole, and copper grows on its wall towards the axis. An accelerator is an adsorbed species that raises the local deposition rate.

- $r(t)$ is the radius of the electrolyte cylinder, with $r(0)=r_0$.
- $v$ is the growth speed of the wall along its normal, counted positive towards the axis. Hence $dr/dt=-v$.
- $\Gamma$ is the number of accelerator molecules per unit area on a saturated surface.
- $\theta$ is the coverage, with $0\le\theta\le1$, so that a wall carries $\Gamma\theta$ molecules per unit area. Its starting value is $\theta_0$.
- $k$ is the burial coefficient, an inverse length. Growing copper buries $k\,\theta\,v\,\Gamma$ molecules per unit area and unit time.

Since $v\,dt$ is the thickness grown in the time $dt$, the burial law says that each thickness $dh$ of new copper traps the fraction $k\,dh$ of the molecules on the surface.

**Assumptions.**

1. The wall is uniform around the axis, and its slope and curvature along the axis are negligible.
2. Molecules that are not buried stay on the moving surface. None arrive from the electrolyte, and none are lost except by burial.
3. The wall is growing, $v>0$, and the coverage satisfies $0<\theta<1$.

Assumption 2 describes a surface that is dosed with accelerator first and then plated in an accelerator-free bath. The result changes if it is dropped, as shown below.

## The theorem

**Lemma 1 (loss of area).** A patch of wall that moves along its normal has an area $S$ obeying

$$\frac1S\frac{dS}{dt}=-\frac{v}{r}.$$

*Proof.* Take a patch of unit depth that spans the angle $\varphi$ about the axis. Its edges move along radii, so $\varphi$ stays constant. Its area is $S=r\varphi$, and therefore $dS/dt=\varphi\,dr/dt=-\varphi v$. Division by $S=r\varphi$ gives the result. $\square$

**Lemma 2 (balance of molecules).** Under the assumptions,

$$\frac{d(r\theta)}{dt}=-k\,v\,r\theta .$$

*Proof.* The patch carries $\Gamma\theta r\varphi$ molecules. Burial removes $k\theta v\Gamma$ per unit area and time, hence $k\theta v\Gamma\,r\varphi$ from the patch. Thus

$$\frac{d}{dt}\left(\Gamma\theta r\varphi\right)=-k\theta v\,\Gamma r\varphi ,$$

and the constants $\Gamma$ and $\varphi$ cancel. $\square$

**Theorem.** Under assumptions 1 to 3,

$$\frac{d\theta}{dt}=\theta v\left(\frac1r-k\right).$$

The coverage rises if and only if $r<1/k$. It is stationary at $r=1/k$ and falls for $r>1/k$.

*Proof.* Expand the left side of Lemma 2 by the product rule and insert $dr/dt=-v$:

$$r\frac{d\theta}{dt}-v\theta=-kvr\theta .$$

Move $v\theta$ to the right and divide by $r$:

$$\frac{d\theta}{dt}=\frac{v\theta}{r}-kv\theta .$$

Because $\theta v>0$, the sign of the right side is the sign of $1/r-k$. $\square$

**Remark (two competing rates).** Growth by a thickness $dh$ removes the fraction $dh/r$ of the area, which crowds the molecules, and the fraction $k\,dh$ of the molecules, which thins them out. Crowding wins when $1/r>k$. Both effects are proportional to the growth speed, so at fixed $k$ the speed cannot shift the threshold. If the speed is changed through the electrode potential, $k$ may change too, and the threshold with it.

The number of molecules on the wall falls even while the coverage rises. By Lemma 2 it is $r\theta$, not $\theta$, that decays, and it decays by a factor $e$ for each thickness $1/k$ of new copper.

**Remark (other shapes).** For a flat wall the area term is absent, and $d\theta/dt=-kv\theta$: the coverage can only fall. For a shrinking spherical cavity $S\propto r^2$, so $S^{-1}dS/dt=-2v/r$, and the same balance gives the threshold $r=2/k$. The value $1/k$ therefore belongs to the cylinder.

## Coverage as a function of radius

**Corollary 1.** For any growth law with $v>0$, including one that varies in time,

$$\theta(r)=\theta_0\,\frac{r_0}{r}\,e^{-k(r_0-r)} .$$

*Proof.* As $r$ decreases steadily, it can replace time as the variable. The chain rule gives

$$\frac{d\ln\theta}{dr}=\frac{\theta^{-1}\,d\theta/dt}{dr/dt}=\frac{v(1/r-k)}{-v}=k-\frac1r .$$

The speed has cancelled. Integration from $r_0$ to $r$ yields

$$\ln\frac{\theta}{\theta_0}=k(r-r_0)-\ln\frac{r}{r_0},$$

and exponentiation gives the formula. $\square$

Without burial, $k=0$ and $r\theta=r_0\theta_0$: the coverage grows as $1/r$. The exponential is the fraction of molecules that survives growth by the thickness $r_0-r$.

**Corollary 2 (minimum).** If $r_0>1/k$, the coverage has a minimum at $r=1/k$, of value

$$\theta_{\min}=\theta_0\,kr_0\,e^{1-kr_0}.$$

If $r_0\le1/k$, it rises from the start, apart from a stationary first instant when $r_0=1/k$.

*Proof.* The derivative $k-1/r$ vanishes at $r=1/k$, and $d^2\ln\theta/dr^2=1/r^2>0$, so the point is a minimum. Setting $r=1/k$ in Corollary 1 gives the value. If $r_0\le1/k$, every later radius lies below the threshold. $\square$

**Corollary 3 (reaching a given coverage).** Let $A=\theta_0r_0e^{-kr_0}$. On the rising branch, where $r\le1/k$, the coverage takes the value $\theta_L$ at

$$r_L=-\frac1k\,W_0\!\left(-\frac{kA}{\theta_L}\right),$$

where $W_0$ is the principal branch of the Lambert function, the solution $w\ge-1$ of $we^w=y$. For $r_0>1/k$ this requires $\theta_L\ge\theta_{\min}$; for $r_0\le1/k$ it requires $\theta_L\ge\theta_0$.

*Proof.* Write Corollary 1 as $\theta_L=Ae^{kr}/r$ and put $x=kr$. Then $\theta_L=kAe^x/x$, so that

$$xe^{-x}=\frac{kA}{\theta_L},\qquad (-x)e^{-x}=-\frac{kA}{\theta_L}.$$

The second equation has the form $we^w=y$ with $w=-x$. On the rising branch $x\le1$, hence $w\ge-1$, which selects $W_0$. The conditions on $\theta_L$ state that the value lies in the range covered by that branch. $\square$

Two levels matter. With $r_0>1/k$ and $\theta_L=\theta_0$, the formula gives the recovery radius, at which the initial loss has been made good. With $\theta_L=1$ it gives the saturation radius. There the model ends, because further shrinkage would demand a coverage above one.

## Growth speed, time and buried material

The theorem concerns coverage. To pass to the growth speed, take the current density at fixed electrode potential to be linear in coverage, which makes $v$ linear as well:

$$v(\theta)=v_0+(v_1-v_0)\theta,\qquad v_1>v_0 .$$

If $v_0$ and $v_1$ are constant, then $dv/dt=(v_1-v_0)\,d\theta/dt$. The wall then speeds up only below the same threshold $r=1/k$. The time to reach radius $r$ follows from $dt=-dr/v$:

$$t(r)=\int_r^{r_0}\frac{dr'}{v(\theta(r'))}.$$

**Corollary 4 (burial balance).** Copper deposited when the radius was $r$ contains $k\theta(r)\Gamma$ buried molecules per unit volume. By the time the radius has reached $r$, the buried fraction of the original accelerator is $1-r\theta/(r_0\theta_0)$.

*Proof.* Per unit area and time, $k\theta v\Gamma$ molecules enter a copper volume $v$; their ratio is the density. Dividing Lemma 2 by $dr/dt=-v$ gives $d(r\theta)/dr=k\,r\theta$. The number buried per unit depth is therefore

$$\int_r^{r_0}k\theta\Gamma\,2\pi r'\,dr'=2\pi\Gamma\,(r_0\theta_0-r\theta).$$

Division by the original number $2\pi\Gamma r_0\theta_0$ gives the fraction. $\square$

## When the threshold moves

Let molecules also adsorb on free sites at the rate $a(1-\theta)$, and let a further loss $\lambda\theta$ act independently of growth. Both rates are per unit area, in units of $\Gamma$. Lemma 2 becomes

$$\frac{d(r\theta)}{dt}=r\left[-kv\theta-\lambda\theta+a(1-\theta)\right].$$

Expanding and dividing by $r$ as before,

$$\frac{d\theta}{dt}=\theta v\left(\frac1r-k\right)-\lambda\theta+a(1-\theta).$$

Division by $\theta v>0$ shows that the coverage rises if and only if

$$\frac1r>k+\frac{\lambda}{v}-\frac{a(1-\theta)}{\theta v}.$$

Loss that does not depend on growth lowers the threshold radius, and adsorption raises it. The speed now matters, because these two processes run on the clock and not on the deposited thickness.

Set $\lambda=0$ and consider the start of plating at $r_0>1/k$. The coverage rises at once if $a$ exceeds

$$a_c=\frac{\theta_0\,v(\theta_0)\,(k-1/r_0)}{1-\theta_0}.$$

The statement that coverage rises only below $1/k$ is thus false for a bath that supplies accelerator fast enough.

## A wide and a narrow via

Take $k=0.001\ \mathrm{nm^{-1}}$, so that $1/k=1000$ nm, and $\theta_0=0.2$. The wide via has $r_0=2500$ nm and a depth of 25 µm, in the range of through-silicon vias. The narrow one has $r_0=50$ nm, in the range of on-chip wiring.

**Speeds.** Let the current density be 1 mA/cm² on a bare surface and 10 mA/cm² on a saturated one. Each copper atom needs two electrons, so $v=jM/(2F\rho)$, with $F$ the Faraday constant, $M=63.546$ g/mol and $\rho=8.96$ g/cm³. This gives $v_0=0.368$ nm/s and $v_1=3.675$ nm/s. At the start $v=0.368+0.2\,(3.675-0.368)=1.029$ nm/s.

**Wide via.** Here $kr_0=2.5$, and

$$\theta_{\min}=0.2\times2.5\times e^{-1.5}=0.1116,$$

which is 0.558 of the starting value. The course is:

| $r$ (nm) | $\theta$ | $v$ (nm/s) |
|---|---|---|
| 2500 | 0.200 | 1.029 |
| 1500 | 0.123 | 0.773 |
| 1000 | 0.112 | 0.737 |
| 500 | 0.135 | 0.815 |
| 300 | 0.185 | 0.978 |

The wall slows down over the first 1500 nm of growth and speeds up afterwards. The threshold is reached after 1812 s. This is consistent with the speeds: 1500 nm would take about 1460 s at the highest speed on this leg and about 2040 s at the lowest.

For recovery, Corollary 3 requires $xe^{-x}=2.5e^{-2.5}=0.205$ with $x<1$. The solution is $x=0.268$, hence $r=268$ nm, reached after 2731 s, or 45.5 min. Since $\theta=\theta_0$ there, the buried fraction is $1-268/2500=89.3$ percent. The old coverage is restored with about a tenth of the original molecules, because the area has shrunk by the same factor. Saturation would come at 42.8 nm.

**Narrow via.** Here $kr_0=0.05$, and the coverage rises from the start. At 25 nm it is 0.390, against 0.400 without burial. It saturates at 9.6 nm, where the limit $k=0$ would give $0.2\times50=10$ nm. Burial with this $k$ is a small correction in the narrow via and decides the early course in the wide one.

**Test by a moving front.** The theorem can be tested without using its area term. A 120-sided polygon is moved inward in steps of 0.5 nm along normals found from neighbouring corners, and the accelerator is counted on each side. Starting from 2500 nm, its coverage is lowest at 1000.0 nm and recovers at 268.2 nm, against the predicted 1000 and 268.4 nm. Down to 250 nm, the coverage differs from Corollary 1 by at most 0.056 percent of the predicted value.

This difference has the size expected from the finite step $h$. Each step retains the fraction $1-kh$ instead of $e^{-kh}$, a relative error of about $k^2h^2/2$. Over $(r_0-r)/h$ steps these add up to $k^2h(r_0-r)/2=0.056$ percent.

Because each step has a fixed thickness, the speed enters this calculation only through the clock. Multiplying it by $1+0.5\sin(t/50\ \mathrm{s})$ therefore changes the times but not the coverage at a given radius. The largest difference down to 400 nm is then 0.053 percent, which is the step error estimated above for this shorter path. This illustrates how the speed cancels in Corollary 1, but it is not a separate test of it.

## Comparison with real plating

The radii, depth and current densities are rough typical values. The burial coefficient is a chosen parameter, and real values depend on the bath and the potential. Its consequence can be judged through the impurity content. With an assumed $\Gamma=4$ molecules per nm², the first copper contains $0.001\times0.2\times4=8\times10^{-4}$ molecules per nm³. Relative to the copper atoms this is 9.4 ppm, and it falls to 5.3 ppm at the minimum of coverage. An impurity level of parts per million is not implausible for plated copper, but this does not determine $k$.

The assumption that no molecules arrive from the electrolyte fails in a bath that itself contains accelerator. For the wide via,

$$a_c=\frac{0.2\times1.029\times(0.001-0.0004)}{0.8}=1.54\times10^{-4}\ \mathrm{s^{-1}}.$$

On a surface that is not growing, adsorption alone gives $d\theta/dt=a(1-\theta)$, so free sites fill with the time constant $1/a$. Any bath with a time constant below $1/a_c=6478$ s, about 1.8 hours, makes the coverage rise at the start, although the radius is 2.5 times the burial threshold. Even a weak residue matters: $a=10^{-5}\ \mathrm{s^{-1}}$ moves the turning radius from 1000 to 1101 nm. A growth-independent loss with $\lambda=10^{-4}\ \mathrm{s^{-1}}$ moves it to 870 nm. The pure burial threshold therefore applies to pre-dosed surfaces in a clean bath, with little desorption or chemical deactivation.

## Transport along the via

Copper ions must diffuse from the mouth to the bottom. For an estimate, let the wall and the bottom consume the uniform flux $N=j/(2F)$, and treat diffusion as steady at each radius. The depth is held at its starting value. It would shrink only if the bottom rose faster than the surface around the mouth, which may be plated too. At height $z$ above the bottom, the cross-section $\pi r^2$ must carry all that is consumed below it:

$$\pi r^2D\frac{dc}{dz}=N\left(2\pi rz+\pi r^2\right).$$

Divide by $\pi r^2D$ and integrate over the depth $L$:

$$\Delta c=\frac ND\int_0^L\left(\frac{2z}{r}+1\right)dz=\frac ND\left(\frac{L^2}{r}+L\right).$$

The ohmic drop has the same form, with $N$ replaced by $j$ and $D$ by the conductivity.

At the start $j=1+9\times0.2=2.8$ mA/cm² and $L^2/r+L=0.0275$ cm. With the rough values $D=5\times10^{-6}$ cm²/s and 0.8 mol/L of copper at the mouth, the depletion at the bottom is 10 percent. It is 17 percent at the threshold radius and 85 percent at the recovery radius. With a conductivity of 0.5 S/cm the ohmic drop is 0.15 mV at the start and 1.3 mV at recovery.

For a uniform wall current, depletion is thus moderate while the coverage falls and severe before it recovers. The last figure also shows that a uniform wall current is no longer a sound assumption there. It overstates the depletion at that radius, because a wall short of copper also consumes less of it. Where copper is scarce the wall grows more slowly, so the recovery time of 45.5 min does not apply deep in the via. The mouth may even close before the deep wall has recovered its coverage. The local relation $\theta(r)$ is less sensitive, because it does not contain the speed. It continues to hold at each depth as long as the resulting differences in radius leave the wall nearly parallel to the axis.

The bottom of the via is also outside the theorem. In the 2731 s that a wall well supplied with copper needs to recover its coverage, a flat bottom front can rise by at most $v_1t=3.675\times2731$ nm, or 10.0 µm, since its own coverage cannot exceed one. On this estimate the upper 15 µm of the wall remains clear of the bottom front for that time.

Filling from the bottom up requires the bottom to reach the mouth before the walls meet. In the wide via it would have to cover 25 µm while the wall covers 2.5 µm. A rising wall coverage does not establish this. The theorem settles a narrower question: whether a closing cylindrical wall gains or loses accelerator coverage. Further values are listed in the numerical output.

## Values computed for the example and the checks

```
Burial coefficient k: 0.0010 1/nm
Threshold radius 1/k: 1000 nm = 1.00 um
Starting coverage: 0.20
Wide via, starting radius: 2500 nm; k*r0 = 2.50
Narrow via, starting radius: 50 nm; k*r0 = 0.05
Current density, bare / saturated: 1.0 / 10.0 mA/cm2
Copper molar mass 63.546 g/mol, density 8.96 g/cm3
Growth speed, bare / saturated: 0.368 / 3.675 nm/s
Wide via r = 2500 nm: coverage 0.2000, speed 1.029 nm/s
Wide via r = 2000 nm: coverage 0.1516, speed 0.869 nm/s
Wide via r = 1500 nm: coverage 0.1226, speed 0.773 nm/s
Wide via r = 1000 nm: coverage 0.1116, speed 0.737 nm/s
Wide via r = 500 nm: coverage 0.1353, speed 0.815 nm/s
Wide via r = 300 nm: coverage 0.1847, speed 0.978 nm/s
Wide via, minimum coverage: 0.1116
Wide via, minimum / starting coverage: 0.558
Wide via, recovery radius: 268.4 nm
Wide via, saturation radius: 42.8 nm
Time to threshold radius: 1812 s
Time to recovery radius: 2731 s = 45.5 min
Narrow via r = 50.0 nm: coverage 0.2000
Narrow via r = 25.0 nm: coverage 0.3901
Narrow via r = 12.5 nm: coverage 0.7706
Narrow via, saturation radius: 9.60 nm
Front tracking, turning radius: 1000.0 nm
Front tracking, recovery radius: 268.2 nm
Front tracking, narrow saturation radius: 9.60 nm
Largest coverage error, steady law: 0.056 percent
Largest coverage error, swinging law: 0.053 percent
Accelerator buried by recovery: 89.3 percent
Saturation density of accelerator: 4.0 molecules/nm2
Buried molecules per Cu atom, start: 9.42 ppm
Buried molecules per Cu atom, minimum: 5.26 ppm
Turning radius, adsorption 1e-05 1/s: 1101 nm
Turning radius, extra loss 1e-04 1/s: 870 nm
Adsorption rate for rise at start: 1.54e-04 1/s
Its time constant: 6478 s
Via depth: 25 um
Cu ion diffusivity 5.0e-06 cm2/s, concentration 0.8 mol/L
Electrolyte conductivity: 0.5 S/cm
At start: Cu depletion at bottom 10.0 percent, ohmic drop 0.15 mV
At threshold: Cu depletion at bottom 16.9 percent, ohmic drop 0.26 mV
At recovery: Cu depletion at bottom 85.4 percent, ohmic drop 1.32 mV
Upper bound on bottom rise by recovery: 10.0 um
```
